# Langreth rules and the second-order self-energy of an impurity in a metal line

An electron level on an impurity in a metal line exchanges electrons with the host, and two electrons on it repel each other. At second order in the repulsion, the Keldysh formalism gives its self-energy as a product of functions on a time contour. The Langreth rules turn such products, and convolutions, into functions of ordinary time.

## Premises and conventions

Units have $\hbar=1$. The contour $\mathcal C$ runs from $t=-\infty$ to $+\infty$ (forward branch) and back (backward branch). Every point of the backward branch is later on $\mathcal C$ than every point of the forward branch. A contour variable $\tau$ has the ordinary time $t$, and

$$\int_{\mathcal C}d\tau=\int_{-\infty}^{\infty}dt\Big|_{\text{forward}}-\int_{-\infty}^{\infty}dt\Big|_{\text{backward}} .$$

Each function $A(\tau,\tau')$ equals $A^>(t,t')$ if $\tau$ is later on $\mathcal C$ than $\tau'$, and $A^<(t,t')$ if it is earlier. The functions are bounded, have no delta-function part, and give convergent integrals. Define

$$A^R(t,t')=\theta(t-t')\,[A^>-A^<],\qquad A^A(t,t')=-\theta(t'-t)\,[A^>-A^<],$$

so that $A^R-A^A=A^>-A^<$.

With both arguments on the forward branch, contour order is time order. With both on the backward branch, it is reversed. The two resulting functions are

$$A^{T}=A^<+A^R=A^>+A^A,\qquad A^{\bar T}=A^<-A^A=A^>-A^R .$$

Each equality follows by inserting the definitions for $t>t'$ and for $t<t'$.

## Convolutions

Let $C(\tau,\tau')=\int_{\mathcal C}d\tau_1\,A(\tau,\tau_1)B(\tau_1,\tau')$. Below, a product such as $A^RB^<$ in this section means $\int dt_1A^R(t,t_1)B^<(t_1,t')$.

**Lesser function.** Put $\tau$ on the forward and $\tau'$ on the backward branch. If $\tau_1$ is on the forward branch, it is earlier than $\tau'$, which gives $A^TB^<$. If it is on the backward branch, it is later than $\tau$, which gives $-A^<B^{\bar T}$. Hence

$$C^<=(A^<+A^R)B^<-A^<(B^<-B^A)=A^RB^<+A^<B^A .$$

**Greater function.** Exchange the branches of $\tau$ and $\tau'$:

$$C^>=A^>B^T-A^{\bar T}B^>=A^>(B^>+B^A)-(A^>-A^R)B^>=A^RB^>+A^>B^A .$$

**Retarded function.** Subtract:

$$C^>-C^<=A^R(B^R-B^A)+(A^R-A^A)B^A=A^RB^R-A^AB^A .$$

The first term vanishes for $t<t'$ and the second for $t>t'$. The definitions of $C^R$ and $C^A$ therefore give

$$C^R=A^RB^R,\qquad C^A=A^AB^A .$$

Applying the rules twice gives, for three factors,

$$(ABD)^<=A^RB^RD^<+A^RB^<D^A+A^<B^AD^A .$$

## Products without integration

**Parallel arguments.** Let $C(\tau,\tau')=A(\tau,\tau')B(\tau,\tau')$. Both factors have the same contour order, so $C^<=A^<B^<$ and $C^>=A^>B^>$. For $t>t'$, $A^>=A^<+A^R$ and likewise for $B$. Thus

$$C^R=\theta(t-t')\,[(A^<+A^R)(B^<+B^R)-A^<B^<]=A^RB^<+A^<B^R+A^RB^R .$$

**Antiparallel arguments.** Let $D(\tau,\tau')=A(\tau,\tau')B(\tau',\tau)$. The factors have opposite order:

$$D^<(t,t')=A^<(t,t')B^>(t',t),\qquad D^>(t,t')=A^>(t,t')B^<(t',t).$$

For $t>t'$, $B^R(t',t)=0$, hence $B^>(t',t)=B^<(t',t)-B^A(t',t)$. Inserting this and $A^>=A^<+A^R$ into $D^>-D^<$ gives

$$D^R(t,t')=A^R(t,t')B^<(t',t)+A^<(t,t')B^A(t',t).$$

## The impurity self-energy

The level lies at the Fermi energy, $E=0$. Its interaction is $U\,\delta n_\uparrow\delta n_\downarrow$ with $\delta n_\sigma=d_\sigma^\dagger d_\sigma-\tfrac12$. The state in the far past is uncorrelated and spin-symmetric, with $\langle\delta n_\sigma\rangle=0$, so Wick's theorem applies. Let

$$G(\tau,\tau')=-i\langle T_{\mathcal C}\,d_\sigma(\tau)d_\sigma^\dagger(\tau')\rangle_0$$

be the function without $U$, equal for both spins.

The first-order correction contains $\langle\delta n_\downarrow\rangle=0$ and vanishes. At second order, contractions detached from the external operators integrate to zero, because evolution around the closed contour is the identity. Contractions that join both external operators to one vertex leave a factor $\langle\delta n_\uparrow\rangle=0$ at the other. The remaining two assignments of the vertices cancel the factor $1/2!$. They give $G*\Sigma*G$, where $*$ is contour convolution and

$$\Sigma(\tau,\tau')=U^2G(\tau,\tau')\,\langle T_{\mathcal C}\,\delta n_\downarrow(\tau)\delta n_\downarrow(\tau')\rangle_0 .$$

The density average contracts to $[iG(\tau,\tau')][-iG(\tau',\tau)]$. Therefore

$$\Sigma(\tau,\tau')=U^2G(\tau,\tau')P(\tau,\tau'),\qquad P(\tau,\tau')=G(\tau,\tau')G(\tau',\tau).$$

The antiparallel rule for $P$ and then the parallel rule for $\Sigma$ yield

$$\Sigma^<(t,t')=U^2[G^<(t,t')]^2G^>(t',t),$$
$$\Sigma^>(t,t')=U^2[G^>(t,t')]^2G^<(t',t),$$
$$\Sigma^R=U^2\,[G^RP^<+G^<P^R+G^RP^R],$$
$$P^R(t,t')=G^R(t,t')G^<(t',t)+G^<(t,t')G^A(t',t).$$

**Check on an isolated level.** Without a host and with half occupation, $G^<=i/2$, $G^>=-i/2$ and, for $t>t'$, $G^R(t,t')=-i$ and $G^A(t',t)=i$. Then $P^<=1/4$, $P^R=0$ and $\Sigma^R=-i\theta(t-t')U^2/4$. Its transform is $\Sigma^R(E)=U^2/(4E)$, with $E$ slightly above the real axis. Repeated insertion of $\Sigma$ gives

$$\frac{1}{E-U^2/(4E)}=\frac12\left[\frac1{E-U/2}+\frac1{E+U/2}\right].$$

The right side also follows directly from $i\dot d_\uparrow=U\delta n_\downarrow d_\uparrow$, since the conserved $\delta n_\downarrow$ is $\pm\tfrac12$ with equal probability. This confirms sign and prefactor.

## Equilibrium in the metal line

Let the host add a constant width: $G^R(E)=1/(E+i\Gamma)$. The spectral density is $\rho(E)=-\mathrm{Im}\,G^R/\pi=(\Gamma/\pi)/(E^2+\Gamma^2)$. At temperature $T$, with Fermi function $f(E)=1/(e^{E/k_BT}+1)$,

$$G^<(E)=2\pi i f\rho,\qquad G^>(E)=-2\pi i(1-f)\rho .$$

Since $\rho$ is even and $f(E)+f(-E)=1$, the occupation is one half, as required.

Fourier transformation of $\Sigma^>$ and $\Sigma^<$, with $\Sigma^>-\Sigma^<=2i\,\mathrm{Im}\,\Sigma^R$, gives

$$\mathrm{Im}\,\Sigma^R(E)=-\pi U^2\!\iint d\epsilon_1d\epsilon_2\,\rho_1\rho_2\rho_3\,[(1-f_1)(1-f_2)f_3+f_1f_2(1-f_3)],$$

where $\epsilon_3=\epsilon_1+\epsilon_2-E$. At $E=0$ the two terms in brackets are equal, because $f/(1-f)=e^{-\epsilon/k_BT}$. Set $x=\epsilon_1/k_BT$, $y=\epsilon_2/k_BT$, $g=\Gamma/k_BT$, $L(x)=1/(1+x^2/g^2)$ and $n(x)=1/(e^x+1)$. Then

$$s\equiv-\mathrm{Im}\,\Sigma^R(0)=\frac{2U^2(k_BT)^2}{\pi^2\Gamma^3}\,J,$$
$$J=\iint dx\,dy\;n(x)n(y)n(-x-y)\,L(x)L(y)L(x+y).$$

An upper bound follows from $L\le1$. With $L=1$, use

$$n(y)n(-x-y)=\frac{n(y)-n(x+y)}{1-e^{-x}},\qquad \int dy\,[n(y)-n(x+y)]=x .$$

The remaining integral is

$$\int_{-\infty}^{\infty}\frac{x\,dx}{2\sinh x}=2\sum_{k=0}^{\infty}\frac1{(2k+1)^2}=\frac{\pi^2}{4},$$

by expanding $1/\sinh x$ in exponentials for $x>0$. Consequently

$$s\le\frac{U^2(k_BT)^2}{2\Gamma^3}.$$

The convolution rule now gives the second-order change of the level's retarded function. Since $G^R(0)=-i/\Gamma$,

$$\delta G^R(0)=G^R\Sigma^RG^R=-\frac{\Sigma^R(0)}{\Gamma^2},\qquad \frac{\delta\rho(0)}{\rho(0)}=-\frac{s}{\Gamma}.$$

The three-factor lesser rule gives $\delta G^<(0)=-is/\Gamma^2$, which equals $2\pi i f(0)\,\delta\rho(0)$, as equilibrium demands.

## Numerical illustration

Take a model metal line that stands for copper wiring, at $T=$ 300 K. The width $\Gamma=$ 0.2 eV and the repulsion $U=$ 0.4 eV are assumed, so the results belong to the model and not to copper.

1. The thermal energy is $k_BT=$ 25.9 meV, and $g=$ 7.74.
2. The double integral is $J=$ 2.03, below its bound $\pi^2/4=$ 2.47.
3. The self-energy at the Fermi energy has $\mathrm{Im}\,\Sigma^R(0)=-s$ with $s=$ 5.51 meV. The bound is 6.68 meV.
4. The spectral density of the level at the Fermi energy falls by $s/\Gamma=$ 2.76 percent at second order in $U$.